# The Phase Jump of a Cap above a Thin Buried Strained Layer: test program

```python
"""X-ray phase jump of a cap above a thin buried strained layer.

Result under test: N layer cells of height d_b = d*(1+eps) shift the cap, whose
amplitude in order m gains the phase phi = 2*pi*m*N*eps. Relative to a perfect
crystal the single-scattering intensity near the substrate peak is
    J = 1 + 4 s^2 - 4 s sin(q T + phi/2),   s = sin(phi/2),
so the layer almost disappears there when phi is a multiple of 2*pi.
Symbols: d substrate cell height (one cation and one anion plane), T cap
thickness, t layer thickness, Q scattering vector, q = Q - 2*pi*m/d.
Lengths are in nm. Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
a_sub, a_znte = 0.65, 0.61          # rough lattice constants
zn_fraction = 0.20
elastic_ratio = 0.70                # rough C12/C11
wavelength = 0.154
attenuation_length = 8000.0         # rough, along the beam
n_cap, n_half, n_full = 600, 8, 17
z_anion, z_cation = 52.0, 48.0
z_mixed = (1 - zn_fraction) * 48.0 + zn_fraction * 30.0
d = a_sub / 2
T = n_cap * d
misfit = zn_fraction * (a_znte - a_sub) / a_sub
eps = (1 + 2 * elastic_ratio) * misfit


def phase_jump(order, n_layer, strain):
    return 2 * pi * order * n_layer * strain


def cell_ratio(Q, strain):
    layer = z_anion + z_mixed * np.exp(-0.5j * Q * d * (1 + strain))
    return layer / (z_anion + z_cation * np.exp(-0.5j * Q * d))


def relative_amplitude(order, q, n_layer, strain, cap_cells):
    """Derived closed form; its modulus is 1 for a perfect crystal."""
    Q = 2 * pi * order / d + q
    alpha, beta = Q * d, Q * d * (1 + strain)
    layer_sum = sum(np.exp(1j * j * beta) for j in range(1, n_layer + 1))
    return (1 + (1 - np.exp(-1j * alpha)) * cell_ratio(Q, strain) * layer_sum
            + np.exp(1j * n_layer * beta)
            * (np.exp(1j * cap_cells * alpha) - 1))


def film_atoms(n_layer, strain, cap_cells, z_layer):
    heights = np.r_[np.full(n_layer, d * (1 + strain)), np.full(cap_cells, d)]
    anions = np.cumsum(heights)
    cations = anions - heights / 2
    charges = np.r_[np.full(n_layer, z_layer), np.full(cap_cells, z_cation)]
    return anions, cations, charges


def film_sum(Q, atoms):
    anions, cations, charges = atoms
    return np.array([z_anion * np.exp(1j * k * anions).sum()
                     + (charges * np.exp(1j * k * cations)).sum() for k in Q])


def substrate_sum(Q):
    """Explicit damped atomic sums, extrapolated linearly to zero damping."""
    damping, j = 1e-4, np.arange(400000)
    strong, weak = np.exp(-damping * j), np.exp(-damping * j / 2)
    weights = 2 * weak - strong
    result = []
    for k in Q:
        cells = np.dot(weights, np.exp(-1j * k * d * j))
        result.append(cells * (z_anion + z_cation * np.exp(-0.5j * k * d)))
    return np.array(result)


# Elastic strain from direct energy minimization, with C11 = 1.
a_layer = a_sub * (1 + misfit)
e_x = a_sub / a_layer - 1


def elastic_energy(e_z):
    return (0.5 * (2 * e_x**2 + e_z**2)
            + elastic_ratio * (e_x**2 + 2 * e_x * e_z)) * 1e4


e_z = minimize_scalar(elastic_energy, bracket=(-0.1, 0.1)).x
eps_minimized = a_layer * (1 + e_z) / a_sub - 1
assert abs(eps_minimized - eps) < 1e-6

# Phase of the cap alone, from actual atomic positions.
for order in (1, 2):
    G = np.array([2 * pi * order / d])
    cap_sums = []
    for strain in (eps, 0.0):
        pos_a, pos_c, charge = film_atoms(n_half, strain, 50, z_mixed)
        cap_sums.append(film_sum(G, (pos_a[n_half:], pos_c[n_half:],
                                     charge[n_half:]))[0])
    expected = np.exp(1j * phase_jump(order, n_half, eps))
    assert abs(cap_sums[0] / cap_sums[1] - expected) < 1e-8

# Atomic sums against the closed form, and the bound for a whole turn.
eps_tuned = -1 / (2 * n_full)
short_cap = 100
u_test = np.r_[-np.linspace(0.5, 3, 12), np.linspace(0.5, 3, 12)]
q_test = 2 * pi * u_test / (short_cap * d)
sum_error = 0.0
for order in (1, 2):
    Q = 2 * pi * order / d + q_test
    base = substrate_sum(Q)
    perfect = base + film_sum(Q, film_atoms(n_full, 0.0, short_cap, z_cation))
    for n_layer, strain in ((n_half, eps), (n_full, eps), (n_full, eps_tuned)):
        atoms = film_atoms(n_layer, strain, short_cap, z_mixed)
        summed = np.abs((base + film_sum(Q, atoms)) / perfect)**2
        formula = np.abs(relative_amplitude(order, q_test, n_layer, strain,
                                            short_cap))**2
        error = np.max(np.abs(summed - formula)) / np.max(formula)
        sum_error = max(sum_error, error)
        if order == 2 and strain == eps_tuned:
            t_tuned = n_full * d * (1 + strain)
            bound = np.abs(q_test) * (t_tuned + np.abs(cell_ratio(Q, strain))
                                      * n_full * d)
            assert np.all(np.abs(np.sqrt(summed) - 1) <= bound + 1e-4)
assert sum_error < 5e-4

# Thin-layer fringe law: its error must halve when the cap is doubled.
phi_half = phase_jump(2, n_half, eps)
s_half = np.sin(phi_half / 2)
u_law = np.linspace(0.3, 1.3, 201)
law = 1 + 4 * s_half**2 - 4 * s_half * np.sin(2 * pi * u_law + phi_half / 2)
law_errors = []
for cells in (4800, 9600):
    J = np.abs(relative_amplitude(2, 2 * pi * u_law / (cells * d), n_half,
                                  eps, cells))**2
    law_errors.append(np.max(np.abs(J - law)))
law_ratio = law_errors[0] / law_errors[1]
assert abs(law_ratio - 2) < 0.1

# Whole turn: the layer acts as a gap, with an error of second order in q.
t_tuned = n_full * d * (1 + eps_tuned)
gap_errors = []
for qt in (0.02, 0.01):
    q = qt / t_tuned
    gap = 1 - np.exp(1j * qt) + np.exp(1j * (qt + q * T))
    gap_errors.append(abs(relative_amplitude(2, q, n_full, eps_tuned, n_cap)
                          - gap))
gap_ratio = gap_errors[0] / gap_errors[1]
assert abs(gap_ratio - 4) < 0.2

# Example: intensity range over the first cap fringe on the high-angle side.
u_first = np.linspace(0.005, 1.0, 1000)


def first_fringe(order, n_layer):
    J = np.abs(relative_amplitude(order, 2 * pi * u_first / T, n_layer,
                                  eps, n_cap))**2
    return J.min(), J.max()


range_half = first_fringe(2, n_half)
range_full = first_fringe(2, n_full)
range_002 = first_fringe(1, n_full)
swing_half, swing_full, swing_002 = [r[1] - r[0] for r in
                                     (range_half, range_full, range_002)]
assert swing_half > 10 * swing_full and swing_002 > 10 * swing_full

# Far hump of the ratio J, averaged over one cap fringe. The measured intensity,
# J times a steeply falling reference, has no separate layer peak there, only a
# broad shoulder nearer the substrate peak.
G004 = 4 * pi / d
t_full = n_full * d * (1 + eps)
q_hump = 4 * pi / (d * (1 + eps)) - G004
q_near = q_hump + 2 * pi / T * np.linspace(-0.5, 0.5, 200, endpoint=False)
hump = np.mean(np.abs(relative_amplitude(2, q_near, n_full, eps, n_cap))**2)
assert hump > 10
theta = np.arcsin(wavelength * G004 / (4 * pi))
theta_hump = np.arcsin(wavelength * (G004 + q_hump) / (4 * pi))
arcsec = 180 * 3600 / pi
fringe_angle = wavelength / (2 * T * np.cos(theta)) * arcsec

# Neglected effects: full multiple scattering, refraction and absorption.
r_e = constants.physical_constants["classical electron radius"][0] * 1e9
strength = wavelength * r_e / (a_sub**2 / 2 * np.sin(theta))
plane_loss = (d / 2) / (2 * attenuation_length * np.sin(theta))
cell_strength = strength * (z_anion + z_cation)


def plane_coefficients(charge):
    g = 1j * strength * charge + plane_loss
    return -(g - plane_loss) / (1 + g), 1 / (1 + g)


def plane_matrix(Q, spacing, charge):
    r, tr = plane_coefficients(charge)
    P = np.exp(1j * Q * spacing)
    one = np.ones_like(P)
    return np.array([[(tr**2 - r**2) * P, r * one], [-r * P, one]])


def dynamical_intensity(q, n_layer, strain, z_layer):
    Q = G004 + q + 2 * cell_strength / d     # centre moved by refraction
    M = np.einsum("ijq,jkq->ikq", plane_matrix(Q, d / 2, z_anion),
                  plane_matrix(Q, d / 2, z_cation))
    b = M[1, 1] - M[0, 0]
    root = np.sqrt(b**2 + 4 * M[1, 0] * M[0, 1])
    R1, R2 = (-b + root) / (2 * M[1, 0]), (-b - root) / (2 * M[1, 0])
    R = np.where(np.abs(R1) < np.abs(R2), R1, R2)
    for j in range(n_layer + n_cap):
        in_layer = j < n_layer
        spacing = d * (1 + strain) / 2 if in_layer else d / 2
        for charge in (z_layer if in_layer else z_cation, z_anion):
            r, tr = plane_coefficients(charge)
            below = np.exp(1j * Q * spacing) * R
            R = r + tr**2 * below / (1 - r * below)
    return np.abs(R)**2


u_dyn = np.r_[-np.linspace(0.5, 3, 150), np.linspace(0.5, 3, 150)]
q_dyn = 2 * pi * u_dyn / T
dyn_perfect = dynamical_intensity(q_dyn, n_full, 0.0, z_cation)
dyn_shift = {}
for n_layer in (n_half, n_full):
    # The perfect crystal has no buried boundary, so its cell count is free.
    dyn = dynamical_intensity(q_dyn, n_layer, eps, z_mixed) / dyn_perfect
    kin = np.abs(relative_amplitude(2, q_dyn, n_layer, eps, n_cap))**2
    dyn_shift[n_layer] = np.max(np.abs(dyn - kin)) / np.max(kin)
    assert dyn_shift[n_layer] < 0.15

# Neglected effects: steps, composition error and plastic relaxation.
step_phase = abs(phase_jump(2, 1, eps))
mean_phasor = np.mean([np.exp(1j * phase_jump(2, n, eps))
                       for n in (n_full - 1, n_full, n_full + 1)])
composition_phase = abs(phase_jump(2, n_full, eps)) * 0.01 / zn_fraction
poisson = elastic_ratio / (1 + elastic_ratio)
burgers = a_sub / np.sqrt(2)
scale = burgers * (1 - poisson / 4) / (8 * pi * abs(misfit)
                                       * (1 + poisson) * 0.5)
critical = brentq(lambda h: h - scale * (np.log(h / burgers) + 1),
                  scale, 1000 * burgers)
assert t_full < critical

print(f"CdTe lattice constant (rough): {a_sub:.2f} nm")
print(f"ZnTe lattice constant (rough): {a_znte:.2f} nm")
print(f"Zn fraction: {zn_fraction:.2f}")
print(f"C12/C11 (rough): {elastic_ratio:.2f}")
print(f"wavelength (rough): {wavelength:.3f} nm")
print(f"attenuation length (rough): {attenuation_length/1000:.1f} um")
print(f"cell height d: {d:.4f} nm")
print(f"cap: {n_cap} cells, {T:.1f} nm")
print(f"misfit: {100*misfit:.3f} %")
print(f"strain eps, formula: {100*eps:.3f} %")
print(f"strain eps, energy minimum: {100*eps_minimized:.3f} %")
print(f"cells for one turn in 004: {1/(2*abs(eps)):.2f}")
for n in (n_half, n_full):
    print(f"N={n}: layer thickness {n*d*(1+eps):.3f} nm")
    print(f"N={n}: cap displacement {n*d*eps:.4f} nm")
    print(f"N={n}: 004 phase jump {phase_jump(2, n, eps)/(2*pi):.4f} turns")
print(f"N={n_full}: 002 phase jump "
      f"{phase_jump(1, n_full, eps)/(2*pi):.4f} turns")
print(f"Bragg angle 004: {np.degrees(theta):.2f} deg")
print(f"cap fringe period 004: {fringe_angle:.1f} arcsec")
print("relative intensity J, first high-angle fringe (perfect crystal = 1):")
print(f"  004, N={n_half}: min {range_half[0]:.3f}, max {range_half[1]:.3f}")
print(f"  004, N={n_full}: min {range_full[0]:.3f}, max {range_full[1]:.3f}")
print(f"  002, N={n_full}: min {range_002[0]:.3f}, max {range_002[1]:.3f}")
print(f"swing 004, N={n_half}: {swing_half:.3f}")
print(f"thin-layer law 8|s|, N={n_half}: {8*abs(s_half):.3f}")
print(f"swing 004, N={n_full}: {swing_full:.3f}")
print(f"swing ratio N={n_half} to N={n_full}: {swing_half/swing_full:.1f}")
print(f"q*t at one fringe, N={n_full}: {2*pi*t_full/T:.3f}")
print(f"J hump offset, N={n_full}: {(theta_hump-theta)*arcsec:.0f} arcsec")
print(f"far hump mean J, N={n_full}: {hump:.1f}")
print(f"atomic sum vs formula, max error/max J: {sum_error:.1e}")
print(f"fringe-law error ratio, cap doubled: {law_ratio:.3f}")
print(f"gap-law error ratio, q halved: {gap_ratio:.3f}")
print(f"reflection amplitude per cell: {cell_strength:.2e}")
for n in (n_half, n_full):
    print(f"N={n}: dynamical+absorption shift/max J: {100*dyn_shift[n]:.1f} %")
print(f"phase change per one-cell step: {step_phase:.3f} rad")
print(f"|1-mean phasor|, N=16,17,18 equally: {abs(1-mean_phasor):.3f}")
print(f"phase change for 0.01 in Zn fraction: {composition_phase:.3f} rad")
print(f"critical thickness estimate (isotropic): {critical:.2f} nm")
print("checks complete")
```

Output:

```
CdTe lattice constant (rough): 0.65 nm
ZnTe lattice constant (rough): 0.61 nm
Zn fraction: 0.20
C12/C11 (rough): 0.70
wavelength (rough): 0.154 nm
attenuation length (rough): 8.0 um
cell height d: 0.3250 nm
cap: 600 cells, 195.0 nm
misfit: -1.231 %
strain eps, formula: -2.954 %
strain eps, energy minimum: -2.954 %
cells for one turn in 004: 16.93
N=8: layer thickness 2.523 nm
N=8: cap displacement -0.0768 nm
N=8: 004 phase jump -0.4726 turns
N=17: layer thickness 5.362 nm
N=17: cap displacement -0.1632 nm
N=17: 004 phase jump -1.0043 turns
N=17: 002 phase jump -0.5022 turns
Bragg angle 004: 28.28 deg
cap fringe period 004: 92.5 arcsec
relative intensity J, first high-angle fringe (perfect crystal = 1):
  004, N=8: min 1.013, max 9.092
  004, N=17: min 0.947, max 1.226
  002, N=17: min 1.003, max 9.630
swing 004, N=8: 8.079
thin-layer law 8|s|, N=8: 7.970
swing 004, N=17: 0.278
swing ratio N=8 to N=17: 29.0
q*t at one fringe, N=17: 0.173
J hump offset, N=17: 3393 arcsec
far hump mean J, N=17: 40.2
atomic sum vs formula, max error/max J: 9.4e-06
fringe-law error ratio, cap doubled: 2.001
gap-law error ratio, q halved: 4.006
reflection amplitude per cell: 4.34e-04
N=8: dynamical+absorption shift/max J: 9.3 %
N=17: dynamical+absorption shift/max J: 3.2 %
phase change per one-cell step: 0.371 rad
|1-mean phasor|, N=16,17,18 equally: 0.053
phase change for 0.01 in Zn fraction: 0.316 rad
critical thickness estimate (isotropic): 7.04 nm
checks complete
```
